**Saddle-point lowering of a low-barrier Schottky patch: numerical tests**

A disc of radius \(R_0\), whose barrier is lower by \(\Delta\), has a saddle below the surrounding barrier by \(\delta_0=3(\Delta R_0^2/4)^{1/3}(V_{bb}/\eta)^{1/3}\), where \(V_{bb}\) is the band bending and \(\eta=\varepsilon/(qN)\). This holds when the saddle is far from the disc compared with \(R_0\) and shallow compared with the depletion width. In a uniform field \(F\), the full disc gives \(\delta=\Delta[1-(1-x)^{3/2}]\) with \(x=(FR_0/\Delta)^{2/3}<1\). The program asserts the saddle height, position and curvatures against a Hankel integral of the disc potential, and tests the pinch-off limit and the first corrections separately. It also solves the nonlinear Poisson equation with Boltzmann electrons at four biases, and asserts agreement within 1% with the axial model that includes parabolic band bending and the thermal correction to the field. For the 4H-SiC example at zero bias, the cube-root law gives 0.134 eV and the full solution 0.127 eV; at −100 V they give 0.570 and 0.467 eV. The output also estimates the effects of image force (with the static permittivity), anisotropy, one donor at the mean spacing and operation at 450 K. For tunnelling it gives only the peak of the exponent, not the thermally averaged barrier reduction, which can be much larger for the same triangular barrier.

## Check in Python

```python
# Saddle-point barrier lowering of a small low-barrier Schottky patch.
# Result under test: a disc of radius R0 whose barrier is lower by Delta, in a
# contact with band bending Vbb, has a saddle lying below the uniform barrier by
#   d0 = 3 (Delta R0^2/4)^(1/3) (Vbb/eta)^(1/3),  eta = eps/(q N),
# if R0 << z0 << W, where z0 = (Delta R0^2/F)^(1/3), F = sqrt(2 Vbb/eta) is the
# interface field and W = eta F the depletion width. For any R0 in a uniform field:
#   d = Delta [1 - (1-x)^(3/2)],  x = (F R0/Delta)^(2/3) < 1.
# Internal units: nm, eV, V, V/nm (1 V/nm = 10 MV/cm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, zeta


def disc_axis(z, Delta, R0):
    return -Delta * (1 - z / np.sqrt(z * z + R0 * R0))


def disc_hankel(rho, z, Delta, R0):
    f = lambda k: j1(k * R0) * j0(k * rho) * np.exp(-k * z)
    return -Delta * R0 * quad(f, 0, 40 / z, limit=500,
                              epsabs=1e-12, epsrel=1e-11)[0]


def cube_root_law(Vbb, Delta, R0, eta):
    return 3 * (Delta * R0**2 / 4)**(1 / 3) * (Vbb / eta)**(1 / 3)


def closed_form(F, Delta, R0):
    x = (F * R0 / Delta)**(2 / 3)
    return Delta * (1 - (1 - x)**1.5)


def axis_lowering(F, Delta, R0, eta, image=0.0, stretch=1.0):
    """Numerical maximum on the axis, parabolic band bending included."""
    z0 = (Delta * R0**2 / F)**(1 / 3)
    energy = lambda z: (-F * z + z * z / (2 * eta)
                        + disc_axis(stretch * z, Delta, R0) - image / z)
    res = minimize_scalar(lambda z: -energy(z), bounds=(0.02 * z0, 4 * z0),
                          method="bounded", options={"xatol": 1e-9 * z0})
    return res.fun, res.x


def full_poisson(Vbb, Delta, R0, eta, kT):
    """Nonlinear Poisson equation with Boltzmann electrons, finite volumes."""
    W = np.sqrt(2 * eta * Vbb)
    h, growth = R0 / 20, 1.04

    def extend(faces, end):
        step = h
        while faces[-1] < end:
            faces.append(faces[-1] + step)
            step *= growth
        return np.array(faces)
    zf = extend([0.0], W + 10 * np.sqrt(eta * kT))
    rf = extend(list(np.linspace(0, R0, 21)), 1.5 * W)
    zc, rc = (zf[1:] + zf[:-1]) / 2, (rf[1:] + rf[:-1]) / 2
    dz, ring = np.diff(zf), np.diff(rf**2) / 2
    gz = 1 / np.diff(zc)
    low = np.concatenate(([1 / zc[0]], gz))
    up = np.concatenate((gz, [1 / (zf[-1] - zc[-1])]))
    Dz = diags([gz, -(low + up), gz], [-1, 0, 1])
    gr = rf[1:-1] / np.diff(rc)
    Dr = diags([gr, -(np.append(0, gr) + np.append(gr, 0)), gr], [-1, 0, 1])
    A = (kron(diags(ring), Dz) + kron(Dr, diags(dz))).tocsc()
    surface = np.where(rc < R0, Vbb - Delta, Vbb)
    source = np.zeros((len(rc), len(zc)))
    source[:, 0] = ring * surface / zc[0]
    source = source.ravel()
    vol = np.outer(ring, dz).ravel()
    phi = np.tile(Vbb * np.clip(1 - zc / W, 0, None)**2, len(rc))
    change = 1.0
    for _ in range(60):
        el = np.exp(-phi / kT)
        residual = A @ phi + source - vol * (1 - el) / eta
        jac = (A - diags(vol * el / (eta * kT))).tocsc()
        step = spsolve(jac, -residual, permc_spec="MMD_AT_PLUS_A")
        phi = phi + step
        change = np.max(np.abs(step))
        if change < 1e-8:
            break
    assert change < 1e-8
    phi = phi.reshape(len(rc), len(zc))
    j = int(np.argmax(phi[0]))
    assert 0 < j < len(zc) - 1
    i = int(np.searchsorted(rc, zc[j]))
    assert phi[i, j] > phi[0, j]          # minimum across, maximum along z
    spline = CubicSpline(zc, phi[0])
    top = minimize_scalar(lambda z: -spline(z), bounds=(zc[j - 1], zc[j + 1]),
                          method="bounded", options={"xatol": 1e-8})
    far_field = (Vbb - phi[-1, 0]) / zc[0]
    return Vbb + top.fun, top.x, far_field


# ---- inputs: rough typical values for a lightly doped 4H-SiC Schottky diode
q, eps0, kB = const.e, const.epsilon_0, const.k
N = 1e22                                   # donors, m^-3
eps_par, eps_perp = 10.0, 9.7              # along and across the c axis
m_z, m_x, m_y = 0.33, 0.58, 0.31           # electron masses, free-electron units
valleys, Phi0, Delta, R0, T = 3, 1.5, 0.6, 5.0, 300.0
breakdown = 2.5                            # MV/cm, rough
eta = eps_par * eps0 / (q * N) * 1e18      # V nm^2
kT = kB * T / q
hb2 = const.hbar**2 / (const.m_e * q) * 1e18   # hbar^2/m_e, eV nm^2
a_img = q / (16 * np.pi * eps_par * eps0) * 1e9  # image energy times z, eV nm


def states(temp):
    m = (m_x * m_y * m_z)**(1 / 3) * const.m_e
    return 2 * valleys * (m * kB * temp / (2 * np.pi * const.hbar**2))**1.5


Vn = kT * np.log(states(T) / N)
Vbb = Phi0 - Vn
F = np.sqrt(2 * Vbb / eta)
W = eta * F
z0 = (Delta * R0**2 / F)**(1 / 3)
x = (F * R0 / Delta)**(2 / 3)
zs = np.sqrt(z0**2 - R0**2)
d0, dc = cube_root_law(Vbb, Delta, R0, eta), closed_form(F, Delta, R0)
dp, zp = axis_lowering(F, Delta, R0, eta)

# ---- disc potential on the axis, from the Hankel integral
for z in (3.0, 8.0, 20.0):
    assert abs(disc_hankel(0, z, Delta, R0) - disc_axis(z, Delta, R0)) < 1e-8

# ---- saddle height, position and curvatures from the Hankel integral
for field in (0.3 * F, F, 6 * F):
    zt = (Delta * R0**2 / field)**(1 / 3)
    r = minimize_scalar(lambda z: field * z - disc_hankel(0, z, Delta, R0),
                        bounds=(0.2 * zt, 3 * zt), method="bounded",
                        options={"xatol": 1e-6})
    assert abs(r.fun - closed_form(field, Delta, R0)) < 1e-7
    assert abs(r.x - np.sqrt(zt**2 - R0**2)) < 1e-2
s = 0.3
mid = disc_hankel(0, zs, Delta, R0)
Uzz = (disc_hankel(0, zs + s, Delta, R0) + disc_hankel(0, zs - s, Delta, R0)
       - 2 * mid) / s**2
Uxx = 2 * (disc_hankel(s, zs, Delta, R0) - mid) / s**2
curv = 3 * F * zs / z0**2
assert abs(Uzz / -curv - 1) < 0.01 and abs(Uxx / (curv / 2) - 1) < 0.01

# ---- pinch-off limit in a uniform field
zz = np.linspace(0, 3 * R0, 3001)
for factor, has_maximum in ((0.99, True), (1.01, False)):
    slope = np.diff(-factor * Delta / R0 * zz + disc_axis(zz, Delta, R0))
    assert bool(np.any(slope > 0)) == has_maximum

# ---- first corrections, in scaled units with F = z0 = 1 and W = eta = 50
r_s, w_s = 0.14, 50.0
num = axis_lowering(1.0, 1 / r_s**2, r_s, w_s)[0]
assert abs(num / 1.5 - (1 - r_s**2 / 4 - 1 / (3 * w_s))) < 2e-4

# ---- patch potential forced to vanish at depth w instead of at infinity
w, z = 40.0, 4.0
f = lambda k: (j1(k) * (np.exp(-k * z) - np.exp(k * z - 2 * k * w))
               / -np.expm1(-2 * k * w))
shift = -quad(f, 1e-10, 10, limit=500, epsabs=1e-12)[0] - disc_axis(z, 1.0, 1.0)
assert abs(shift / (zeta(3) * z / (4 * w**3)) - 1) < 0.02
edge_shift = Delta * R0**2 * zeta(3) * zs / (4 * W**3)

# ---- full nonlinear solution: four biases, then the exponent for a tiny patch
rows = []
for bias in (0.5, 0.0, -10.0, -100.0):
    v = Vbb - bias
    fld = np.sqrt(2 * v / eta)
    fld_T = np.sqrt(2 * (v - kT) / eta)    # mobile electrons at depletion edge
    d_full, z_full, far = full_poisson(v, Delta, R0, eta, kT)
    assert abs(far / fld_T - 1) < 3e-3
    assert abs(d_full / axis_lowering(fld_T, Delta, R0, eta)[0] - 1) < 0.01
    with_image = axis_lowering(fld, Delta, R0, eta, image=a_img)[0]
    img = 2 * np.sqrt(a_img * fld)
    tri = hb2 / m_z * fld**2 / (24 * kT**2)
    rows.append((bias, v, fld, eta * fld, (Delta * R0**2 / fld)**(1 / 3),
                 (fld * R0 / Delta)**(2 / 3), cube_root_law(v, Delta, R0, eta),
                 closed_form(fld, Delta, R0), d_full, img, with_image - img, tri))
R_tiny, v1, v2 = 2.0, 0.9, 1.8
e1 = full_poisson(v1, Delta, R_tiny, eta, kT)[0]
e2 = full_poisson(v2, Delta, R_tiny, eta, kT)[0]
exponent = np.log(e2 / e1) / np.log(v2 / v1)
assert abs(exponent - 1 / 3) < 0.012

# ---- rise of the saddle barrier with forward bias
dv = 1e-3
slope = (axis_lowering(np.sqrt(2 * (Vbb + dv) / eta), Delta, R0, eta)[0]
         - axis_lowering(np.sqrt(2 * (Vbb - dv) / eta), Delta, R0, eta)[0]) / (2 * dv)
assert abs(slope / (dp / (3 * Vbb)) - 1) < 0.05

# ---- image-force lowering of the uniform barrier
r = minimize_scalar(lambda z: F * z + a_img / z, bounds=(0.1, 30),
                    method="bounded", options={"xatol": 1e-8})
assert abs(r.fun - 2 * np.sqrt(a_img * F)) < 1e-8

# ---- tunnelling through the uniform triangular barrier: best WKB path
F_t = rows[3][2]


def gain(depth):
    action = quad(lambda t: np.sqrt(2 * m_z / hb2 * max(depth - F_t * t, 0)),
                  0, depth / F_t)[0]
    return depth - 2 * kT * action


r = minimize_scalar(lambda u: -gain(u), bounds=(1e-4, 1.0), method="bounded")
assert abs(-r.fun / rows[3][11] - 1) < 1e-3

# ---- quantum factors at the saddle: tunnelling along z, confinement across
hw = [np.sqrt(hb2 / m * c) for m, c in ((m_z, curv), (m_x, curv / 2), (m_y, curv / 2))]
y = np.array(hw) / kT
tunnel = (y[0] / 2) / np.sin(y[0] / 2)
confine = np.prod((y[1:] / 2) / np.sinh(y[1:] / 2))
direct = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / y[0])),
              -8, 40, points=[0], limit=300)[0]
assert abs(direct / tunnel - 1) < 1e-5
levels = np.arange(4000) + 0.5
assert abs(np.prod([yy * np.exp(-yy * levels).sum() for yy in y[1:]]) / confine - 1) < 1e-8

# ---- anisotropic permittivity, discrete donors, hot operation
aniso = axis_lowering(F, Delta, R0, eta, stretch=np.sqrt(eps_perp / eps_par))[0] / dp
assert abs(aniso - (eps_par / eps_perp)**(1 / 3)) < 2e-3
spacing = (N * 1e-27)**(-1 / 3)
donors = 2 * np.pi / 3 * z0**3 * N * 1e-27
one_donor = 4 * a_img * (1 / (spacing - zs) - 1 / (spacing + zs))
T_hot = 450.0
Vbb_hot = Phi0 - kB * T_hot / q * np.log(states(T_hot) / N)
d_hot = axis_lowering(np.sqrt(2 * Vbb_hot / eta), Delta, R0, eta)[0]
F_pinch = Delta / R0
V_pinch = eta * F_pinch**2 / 2

print(f"donor density {N*1e-6:.1e} cm^-3, T {T:.0f} K, kT {kT*1e3:.2f} meV")
print(f"permittivity along c {eps_par}, across c {eps_perp}")
print(f"masses z {m_z}, x {m_x}, y {m_y} m_e; valleys {valleys}")
print(f"uniform barrier {Phi0} eV; patch Delta {Delta} eV, R0 {R0} nm")
print(f"Nc {states(T)*1e-6:.2e} cm^-3, N/Nc {N/states(T):.1e}, Vn {Vn:.3f} V")
print(f"eta {eta:.4e} V nm^2")
print("ZERO BIAS")
print(f"Vbb {Vbb:.3f} V, field {10*F:.4f} MV/cm, W {W:.1f} nm")
print(f"z0 {z0:.2f} nm, saddle depth z* {zs:.2f} nm (uniform field)")
print(f"x {x:.4f}, x/4 {x/4:.4f}, z0/(3W) {z0/(3*W):.4f}")
print(f"lowering, cube-root law {d0:.4f} eV")
print(f"lowering, closed form {dc:.4f} eV")
print(f"lowering, disc and parabola {dp:.4f} eV at z {zp:.2f} nm")
print(f"two-term corrected law {d0*(1-x/4-z0/(3*W)):.4f} eV")
print(f"saddle barrier, disc and parabola {Phi0-dp:.4f} eV")
print(f"finite-depth shift of patch potential {edge_shift*1e6:.2f} micro-eV")
print(f"saddle barrier rise per forward volt {slope:.4f} eV/V")
print(f"lowering/(3 Vbb) {dp/(3*Vbb):.4f} eV/V")
print("BIAS: V, Vbb V, field MV/cm, W nm, z0 nm, x")
for b in rows:
    print(f" {b[0]:6.1f} {b[1]:8.3f} {10*b[2]:7.4f} {b[3]:7.1f} {b[4]:6.2f} {b[5]:6.3f}")
print("LOWERING eV: bias V, cube root, closed form, full Poisson")
for b in rows:
    print(f" {b[0]:6.1f} {b[6]:7.4f} {b[7]:7.4f} {b[8]:7.4f}")
print(f"exponent of Vbb, full Poisson, R0 {R_tiny} nm, {v1}-{v2} V: {exponent:.4f}")
print(f"without image force, pinch-off lost at {10*F_pinch:.2f} MV/cm, Vbb {V_pinch:.0f} V")
print(f"rough breakdown field {breakdown} MV/cm, ratio {10*F_pinch/breakdown:.2f}")
print("NEGLECTED, meV: bias V, image lowering of uniform barrier,")
print("  patch contrast with image force, kT times peak triangular tunnelling exponent")
for b in rows:
    print(f" {b[0]:6.1f} {1e3*b[9]:7.1f} {1e3*b[10]:7.1f} {1e3*b[11]:8.2f}")
print(f"image energy at zero-bias saddle {1e3*a_img/zs:.2f} meV")
print(f"saddle quanta z, x, y: {1e3*hw[0]:.1f}, {1e3*hw[1]:.1f}, {1e3*hw[2]:.1f} meV")
print(f"current factors: tunnel {tunnel:.4f}, confinement {confine:.4f}")
print(f"product of current factors {tunnel*confine:.4f}")
print(f"anisotropic permittivity: lowering times {aniso:.4f}")
print(f"donor spacing {spacing:.1f} nm, donors within z0 {donors:.3f}")
print(f"one donor on axis at that depth shifts saddle {1e3*one_donor:.2f} meV")
print(f"at {T_hot:.0f} K: Vbb {Vbb_hot:.3f} V, lowering {d_hot:.4f} eV")
print("all good")
```

It prints:

```
donor density 1.0e+16 cm^-3, T 300 K, kT 25.85 meV
permittivity along c 10.0, across c 9.7
masses z 0.33, x 0.58, y 0.31 m_e; valleys 3
uniform barrier 1.5 eV; patch Delta 0.6 eV, R0 5.0 nm
Nc 1.83e+19 cm^-3, N/Nc 5.5e-04, Vn 0.194 V
eta 5.5263e+04 V nm^2
ZERO BIAS
Vbb 1.306 V, field 0.0687 MV/cm, W 379.9 nm
z0 12.97 nm, saddle depth z* 11.97 nm (uniform field)
x 0.1486, x/4 0.0372, z0/(3W) 0.0114
lowering, cube-root law 0.1337 eV
lowering, closed form 0.1286 eV
lowering, disc and parabola 0.1273 eV at z 12.12 nm
two-term corrected law 0.1273 eV
saddle barrier, disc and parabola 1.3727 eV
finite-depth shift of patch potential 0.98 micro-eV
saddle barrier rise per forward volt 0.0319 eV/V
lowering/(3 Vbb) 0.0325 eV/V
BIAS: V, Vbb V, field MV/cm, W nm, z0 nm, x
    0.5    0.806  0.0540   298.4  14.06  0.127
    0.0    1.306  0.0687   379.9  12.97  0.149
  -10.0   11.306  0.2023  1117.9   9.05  0.305
 -100.0  101.306  0.6055  3346.2   6.28  0.634
LOWERING eV: bias V, cube root, closed form, full Poisson
    0.5  0.1139  0.1102  0.1074
    0.0  0.1337  0.1286  0.1265
  -10.0  0.2746  0.2525  0.2518
 -100.0  0.5704  0.4670  0.4667
exponent of Vbb, full Poisson, R0 2.0 nm, 0.9-1.8 V: 0.3376
without image force, pinch-off lost at 1.20 MV/cm, Vbb 398 V
rough breakdown field 2.5 MV/cm, ratio 0.48
NEGLECTED, meV: bias V, image lowering of uniform barrier,
  patch contrast with image force, kT times peak triangular tunnelling exponent
    0.5    27.9    83.4     0.42
    0.0    31.5    98.8     0.68
  -10.0    54.0   202.7     5.89
 -100.0    93.4   382.8    52.78
image energy at zero-bias saddle 3.01 meV
saddle quanta z, x, y: 18.4, 9.8, 13.4 meV
current factors: tunnel 1.0214, confinement 0.9829
product of current factors 1.0040
anisotropic permittivity: lowering times 1.0097
donor spacing 46.4 nm, donors within z0 0.046
one donor on axis at that depth shifts saddle 1.71 meV
at 450 K: Vbb 1.185 V, lowering 0.1233 eV
all good
```
